# Fowler–Nordheim Transmission Prefactor from Airy Matching at a Sharp Triangular Barrier: a numerical check

```python
"""
Transmission through a sharp triangular barrier (Hartree atomic units inside).
V = 0 for x < 0 and V = E + phi - F*x for x > 0; E is the normal kinetic
energy, phi the barrier height above that energy, F the force.
Result under test, for S = 4*sqrt(2)*phi**1.5/(3*F) >> 1:
    T = 4*sqrt(E*phi)/(E+phi) * exp(-S) * (1 + c/S + ...),
    c = (7*phi - 5*E)/(18*(E+phi)).
The exact Airy result is compared with direct integration of the
Schroedinger equation, and the limit with the exact Airy result.
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, airye, expit

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_NM = constants.physical_constants["Bohr radius"][0] * 1e9
FIELD_V_NM = HARTREE_EV / BOHR_NM
KB_EV = constants.k / constants.e


def exponent(phi, force):
    return 4 * np.sqrt(2) * phi**1.5 / (3 * force)


def limit_prefactor(energy, phi):
    return 4 * np.sqrt(energy * phi) / (energy + phi)


def airy_prefactor(energy, phi, force):
    """Exact T*exp(S), from scaled Airy functions (phi > 0)."""
    k = np.sqrt(2 * energy)
    a = (2 * force) ** (1 / 3)
    ai, dai, bi, dbi = airye(a * phi / force)
    decay = np.exp(-exponent(phi, force))
    value2 = bi**2 + (ai * decay) ** 2
    slope2 = dbi**2 + (dai * decay) ** 2
    bottom = k**2 * value2 + a**2 * slope2 + 2 * k * a * decay / np.pi
    return 4 * k * a / np.pi / bottom


def airy_transmission(energy, phi, force):
    return airy_prefactor(energy, phi, force) * np.exp(-exponent(phi, force))


def far_point(phi, force, phase=200.0):
    """Position where the outgoing wave has gathered the given phase."""
    return phi / force + (1.5 * phase) ** (2 / 3) / (2 * force) ** (1 / 3)


def integrate_transmission(potential, energy, x_start, x_end, mass=1.0):
    """Integrate an outgoing wave back to x_start; V = 0 to its left.
    psi and psi'/mass are continuous; mass applies left of x_start."""
    h = 1e-3
    q = math.sqrt(2 * (energy - potential(x_end)))
    dv = (potential(x_end + h) - potential(x_end - h)) / (2 * h)
    dq = -dv / q
    start = np.array([1.0 + 0j, 1j * q - dq / (2 * q)])
    sol = solve_ivp(
        lambda x, y: [y[1], 2 * (potential(x) - energy) * y[0]],
        (x_end, x_start), start, method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    psi, dpsi = sol.y[:, -1]
    velocity = math.sqrt(2 * energy / mass)
    incident = (psi + dpsi / (1j * velocity)) / 2
    return q / (velocity * abs(incident) ** 2)


def semiclassical_exponent(potential, energy, left, right):
    x = np.linspace(left, right, 200001)
    return 2 * trapezoid(
        np.sqrt(2 * np.maximum(potential(x) - energy, 0)), x)


# Example: rough values in the regime of a tungsten field emitter.
E_eV, phi_eV, F_Vnm = 10.0, 4.5, 5.0
E, phi, F = E_eV / HARTREE_EV, phi_eV / HARTREE_EV, F_Vnm / FIELD_V_NM
top = E + phi
S = exponent(phi, F)
k, kappa, a = math.sqrt(2 * E), math.sqrt(2 * phi), (2 * F) ** (1 / 3)
z0 = a * phi / F
T_exact = airy_transmission(E, phi, F)
T_limit = limit_prefactor(E, phi) * math.exp(-S)
print(f"E = {E_eV:.2f} eV, phi = {phi_eV:.2f} eV")
print(f"field = {F_Vnm:.2f} V/nm = {10 * F_Vnm:.1f} MV/cm")
print(f"barrier width phi/F = {phi_eV / F_Vnm:.3f} nm")
print(f"k = {k / BOHR_NM:.3f} 1/nm, kappa = {kappa / BOHR_NM:.3f} 1/nm")
print(f"a = {a / BOHR_NM:.3f} 1/nm, z0 = {z0:.4f} (no unit)")
print(f"exponent S = {S:.4f} (no unit)")
print(f"limiting prefactor = {limit_prefactor(E, phi):.5f}")
print(f"exact T*exp(S) = {airy_prefactor(E, phi, F):.5f}")
print(f"T exact = {T_exact:.5e}, T limit = {T_limit:.5e}")

# Solve the two matching equations and check flux conservation.
ai, dai, bi, dbi = airy(z0)
w, dw = bi + 1j * ai, dbi + 1j * dai
r, C = np.linalg.solve(
    np.array([[-1, w], [1j * k, -a * dw]]), np.array([1, 1j * k]))
T_match = a * abs(C) ** 2 / (np.pi * k)
assert abs(T_match / T_exact - 1) < 1e-9
assert abs((1 - abs(r) ** 2) / T_match - 1) < 1e-6
print(f"flux check (1-|r|^2)/T - 1 = {(1 - abs(r)**2) / T_match - 1:.1e}")

# Direct integration against the Airy result, opaque to thin barriers.
print("field V/nm |   S   |  T exact  |  T limit  | limit/exact")
for field in (2.5, 5.0, 10.0, 50.0):
    f = field / FIELD_V_NM
    direct = integrate_transmission(
        lambda x: top - f * x, E, 0.0, far_point(phi, f))
    exact = airy_transmission(E, phi, f)
    limit = limit_prefactor(E, phi) * math.exp(-exponent(phi, f))
    assert abs(direct / exact - 1) < 1e-4
    print(f"{field:6.1f} {exponent(phi, f):8.3f} {exact:.4e} "
          f"{limit:.4e} {limit / exact:.4f}")


def triangle(x):
    return top - F * x


x_far = far_point(phi, F)
T_direct = integrate_transmission(triangle, E, 0.0, x_far)
T_near = integrate_transmission(triangle, E, 0.0, far_point(phi, F, 100.0))
assert abs(T_near / T_direct - 1) < 1e-4
print(f"direct T = {T_direct:.5e}; relative shift on")
print(f"  moving outer boundary inward = {T_near / T_direct - 1:.1e}")

# First correction to the limit, extracted at S = 1000.
S_large = 1000.0
F_small = exponent(phi, 1.0) / S_large
for ratio in (0.2, 1.0, E / phi, 5.0):
    energy = ratio * phi
    measured = S_large * (
        airy_prefactor(energy, phi, F_small)
        / limit_prefactor(energy, phi) - 1)
    predicted = (7 * phi - 5 * energy) / (18 * (energy + phi))
    assert abs(measured - predicted) < 1e-3
    print(f"E/phi = {ratio:.3f}: c measured {measured:.4f}, "
          f"formula {predicted:.4f}")

# Uniformity over eight decades of E/phi, at the example's S.
energies = phi * np.logspace(-4, 4, 801)
errors = np.abs(airy_prefactor(energies, phi, F)
                / limit_prefactor(energies, phi) - 1)
assert errors.max() < 0.5 / S
print(f"largest relative error, E/phi 1e-4 to 1e4 = {errors.max():.4f}")
best = energies[np.argmax(limit_prefactor(energies, phi))] / phi
assert abs(best - 1) < 0.03
print(f"largest prefactor = {limit_prefactor(energies, phi).max():.4f}"
      f" at E/phi = {best:.3f}")

# Smoothing the entrance face removes the sharp-face prefactor.
f_half = 0.5 * F
smooth_ratios = []
print(f"smoothed face at {F_Vnm / 2:.2f} V/nm:")
print(f"  sharp: T*exp(S) = {airy_prefactor(E, phi, f_half):.4f}")
for width_nm in (0.01, 0.05, 0.15):
    b = width_nm / BOHR_NM

    def smooth(x):
        return (top - f_half * x) * expit(x / b)

    x_left = -25 * b
    T_smooth = integrate_transmission(
        smooth, E, x_left, far_point(phi, f_half))
    S_smooth = semiclassical_exponent(
        smooth, E, x_left, 1.1 * phi / f_half)
    smooth_ratios.append(T_smooth * math.exp(S_smooth))
    print(f"  width {width_nm:.2f} nm: S = {S_smooth:.3f}, "
          f"T*exp(S) = {smooth_ratios[-1]:.4f}")
assert smooth_ratios[0] > smooth_ratios[1]
assert abs(smooth_ratios[-1] - 1) < 0.1
print(f"electron wavelength in metal = {2 * np.pi / k * BOHR_NM:.3f} nm")

# Image attraction, joined to the metal where the potential reaches zero.


def image(x):
    return top - F * x - 1 / (4 * x)


peak = minimize_scalar(
    lambda x: -image(x), bounds=(0.5, 30), method="bounded",
    options={"xatol": 1e-9})
lowering = top - image(peak.x)
assert abs(lowering / math.sqrt(F) - 1) < 1e-8
x_join = brentq(image, 1e-3, peak.x)
T_image = integrate_transmission(image, E, x_join, x_far)
S_image = semiclassical_exponent(image, E, x_join, phi / F)
print(f"image: barrier lowering = {lowering * HARTREE_EV:.3f} eV")
print(f"image: semiclassical exponent = {S_image:.3f}")
print(f"image: T = {T_image:.3e}, T/T_triangle = {T_image / T_exact:.1f}")

# Linear Thomas-Fermi penetration of the field into the metal.


def density(fermi_energy):
    return (2 * fermi_energy) ** 1.5 / (3 * np.pi**2)


dE = 1e-4 * E
states = (density(E + dE) - density(E - dE)) / (2 * dE)
screening = 1 / math.sqrt(4 * np.pi * states)


def penetrated(x):
    if x < 0:
        return -F * screening * math.exp(x / screening)
    return top - F * screening - F * x


T_pen = integrate_transmission(penetrated, E, -15 * screening, x_far)
print(f"penetration: screening length = {screening * BOHR_NM:.4f} nm")
print(f"penetration: energy drop = {F * screening * HARTREE_EV:.3f} eV")
print(f"penetration: T/T_triangle = {T_pen / T_exact:.3f}")

# Fall of the field away from a spherical tip.
radius_nm = 50.0
radius = radius_nm / BOHR_NM
T_tip = integrate_transmission(
    lambda x: top - F * x / (1 + x / radius), E, 0.0, x_far)
print(f"tip radius {radius_nm:.0f} nm: T/T_triangle = {T_tip / T_exact:.3f}")

# Different mass in the metal: the velocity replaces k.
for mass in (0.5, 2.0):
    v = math.sqrt(2 * E / mass)
    T_mass = integrate_transmission(triangle, E, 0.0, x_far, mass)
    rule = 4 * v * kappa / (v**2 + kappa**2)
    assert abs(T_mass * math.exp(S) / rule - 1) < 0.02
    print(f"metal mass {mass:.1f}: prefactor rule = {rule:.4f}, "
          f"T/T_triangle = {T_mass / T_exact:.3f}")

# Thermal occupation: total emitted current relative to zero temperature.
temperature = 300.0
thermal = KB_EV * temperature
grid_eV = np.linspace(0, E_eV + 4.4, 14401)
trans = airy_transmission(
    grid_eV / HARTREE_EV, top - grid_eV / HARTREE_EV, F)
warm = thermal * np.logaddexp(0, (E_eV - grid_eV) / thermal)
cold = np.maximum(E_eV - grid_eV, 0)
current_ratio = trapezoid(trans * warm, grid_eV) / trapezoid(
    trans * cold, grid_eV)
assert current_ratio > 1
print(f"current at {temperature:.0f} K / current at 0 K = "
      f"{current_ratio:.4f}")

print("verified")
```

Running it gives:

```
E = 10.00 eV, phi = 4.50 eV
field = 5.00 V/nm = 50.0 MV/cm
barrier width phi/F = 0.900 nm
k = 16.201 1/nm, kappa = 10.868 1/nm
a = 5.082 1/nm, z0 = 4.5736 (no unit)
exponent S = 13.0415 (no unit)
limiting prefactor = 1.85054
exact T*exp(S) = 1.83894
T exact = 3.98783e-06, T limit = 4.01298e-06
flux check (1-|r|^2)/T - 1 = 1.4e-10
field V/nm |   S   |  T exact  |  T limit  | limit/exact
   2.5   26.083 8.6770e-12 8.7023e-12 1.0029
   5.0   13.041 3.9878e-06 4.0130e-06 1.0063
  10.0    6.521 2.6797e-03 2.7251e-03 1.0169
  50.0    1.304 3.7926e-01 5.0224e-01 1.3243
direct T = 3.98782e-06; relative shift on
  moving outer boundary inward = -4.6e-06
E/phi = 0.200: c measured 0.2781, formula 0.2778
E/phi = 1.000: c measured 0.0556, formula 0.0556
E/phi = 2.222: c measured -0.0710, formula -0.0709
E/phi = 5.000: c measured -0.1669, formula -0.1667
largest relative error, E/phi 1e-4 to 1e4 = 0.0331
largest prefactor = 2.0000 at E/phi = 1.000
smoothed face at 2.50 V/nm:
  sharp: T*exp(S) = 1.8452
  width 0.01 nm: S = 25.746, T*exp(S) = 1.4000
  width 0.05 nm: S = 24.389, T*exp(S) = 1.0515
  width 0.15 nm: S = 20.891, T*exp(S) = 1.0142
electron wavelength in metal = 0.388 nm
image: barrier lowering = 2.683 eV
image: semiclassical exponent = 7.581
image: T = 4.302e-04, T/T_triangle = 107.9
penetration: screening length = 0.0506 nm
penetration: energy drop = 0.253 eV
penetration: T/T_triangle = 2.926
tip radius 50 nm: T/T_triangle = 0.827
metal mass 0.5: prefactor rule = 1.5489, T/T_triangle = 0.831
metal mass 2.0: prefactor rule = 1.9972, T/T_triangle = 1.089
current at 300 K / current at 0 K = 1.0220
verified
```
